# Constant-Pressure Ring-Polymer Dynamics with Centroid Scaling and Its Virial Pressure: a numerical check

```python
# Constant-pressure ring-polymer dynamics in which only centroids scale.
# Result under test: with n beads, beta_n = beta/n and bead means qc, pc,
#   dq/dt = p/m + alpha*qc,  dp/dt = -dH/dq - alpha*pc,  dV/dt = 3*alpha*V,
#   dalpha/dt = (3n/mu) * (V*(Pi - P) + kT)
# leaves exp(-beta_n*(H + n*P*V + mu*alpha^2/2)) invariant, and the pressure is
#   N*kT/V + < sum_beads [(q-qc).grad U + w] > / (3*V*n),
# w = -3V dU/dV at fixed scaled positions. Pi has sum(pc^2/m)/3 for N*kT.
# Reduced units: hbar = m = a = 1, energy e = hbar^2/(m a^2), time t0 = hbar/e.
# Lattice potential: U = A(L)*sum(1-cos(2 pi x/L)), A = A0*L0/L, so w = U.
import numpy as np
from scipy.integrate import solve_ivp

BETA, N_PART, L0, A0, P_EXT = 1.0, 3, 4.0, 2.0, 0.1
rng = np.random.default_rng(7)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- deterministic bead integrals, one particle and one direction
def bead_chain(L, n):
    sigma = np.sqrt(BETA / n)
    points = max(24, int(np.ceil(1.6 * L / sigma)))
    cells = int(np.ceil(4.0 / L))
    h = L / points
    x = h * np.arange(-cells * points, (cells + 1) * points)
    home = slice(cells * points, (cells + 1) * points)
    k, amp = 2 * np.pi / L, A0 * L0 / L
    pot, grad = amp * (1 - np.cos(k * x)), amp * k * np.sin(k * x)
    half = np.exp(-0.5 * BETA / n * pot)
    kernel = np.exp(-(x[:, None] - x[None, :])**2 / (2 * sigma**2))
    kernel *= h / (sigma * np.sqrt(2 * np.pi)) * half[:, None] * half[None, :]
    return x, home, pot, grad, kernel


def chain_log_q(L, n):
    _, home, _, _, kernel = bead_chain(L, n)
    return np.log(np.diag(np.linalg.matrix_power(kernel, n))[home].sum())


def centroid_terms(L, n):
    x, home, pot, grad, kernel = bead_chain(L, n)
    powers = [None, kernel]
    for _ in range(2, n + 1):
        powers.append(powers[-1] @ kernel)
    weight = np.diag(powers[n])[home]
    total = weight.sum()
    separation = x[home][:, None] - x[None, :]
    corr = 0.0
    for j in range(1, n):
        joint = powers[j][home] * powers[n - j][home]
        corr += ((joint * separation).sum(axis=1) * grad[home]).sum()
    return corr / (n * total), (weight * pot[home]).sum() / total


def bloch_log_q(L, strength, twists):
    m = np.arange(-15, 16)
    amp = strength * L0 / L
    trace = 0.0
    for theta in 2 * np.pi * np.arange(twists) / twists:
        ham = np.diag(0.5 * ((2 * np.pi * m + theta) / L)**2 + amp)
        ham -= 0.5 * amp * (np.eye(31, k=1) + np.eye(31, k=-1))
        trace += np.exp(-BETA * np.linalg.eigvalsh(ham)).sum()
    return np.log(trace / twists)


def slope(function, L, step=1e-3):
    return (function(L + step) - function(L - step)) / (2 * step)


volume0 = L0**3
show("Inverse temperature beta", BETA, "1/e")
show("Number of particles N", N_PART)
show("Cell edge L0", L0, "a")
show("Cell volume at L0", volume0, "a^3")
show("Lattice amplitude A at L0", A0, "e")
ideal_pressure = N_PART / (BETA * volume0)
show("Ideal-gas pressure N kT/V", ideal_pressure, "e/a^3", 6)

prefactor = N_PART / (BETA * L0**2)
exact = prefactor * slope(lambda s: bloch_log_q(s, A0, 16), L0)
pressures = {}
for n in (1, 4, 8, 16, 32):
    corr, mean_pot = centroid_terms(L0, n)
    pressures[n] = N_PART * (1 / BETA + corr + mean_pot) / volume0
    from_q = prefactor * slope(lambda s: chain_log_q(s, n), L0)
    assert abs(pressures[n] / from_q - 1) < 1e-5
    show(f"Lattice, centroid virial pressure, n={n}", pressures[n],
         "e/a^3", 6)
show("Lattice, n=32, kT dlnQ/dV by differences", from_q, "e/a^3", 6)
show("Lattice, Bloch diagonalization pressure", exact, "e/a^3", 6)
show("n=32, <(q-qc) dU/dq> per direction", corr, "e")
show("n=32, <U> per direction", mean_pot, "e")
naive = N_PART * (1 / BETA + mean_pot) / volume0
show("n=32 pressure without the (q-qc) term", naive, "e/a^3", 6)
assert abs(pressures[32] / exact - 1) < 2e-3
assert abs(naive / exact - 1) > 0.02
error_ratio = (pressures[16] - exact) / (pressures[32] - exact)
show("Bead-number error ratio, n=16 over n=32", error_ratio)
assert 3.5 < error_ratio < 4.5

# ---------- ideal gas: role of winding rings
gamma_factor = L0 * slope(lambda s: bloch_log_q(s, 0.0, 1), L0)
twist_factor = L0 * slope(lambda s: bloch_log_q(s, 0.0, 16), L0)
w = np.arange(-5, 6)
winding = np.exp(-(w * L0)**2 / (2 * BETA))
winding_factor = 1 - (winding * (w * L0)**2 / BETA).sum() / winding.sum()
assert abs(gamma_factor - winding_factor) < 1e-5
assert abs(twist_factor - 1) < 1e-5
show("Ideal gas PV/(N kT), Gamma-only trace at L0", gamma_factor)
show("Ideal gas PV/(N kT), twist average at L0", twist_factor)

# ---------- ideal gas: noise when every bead scales
samples = 20000
for n in (4, 32):
    sigma2 = BETA / n
    links = rng.normal(0, np.sqrt(sigma2), (samples, 3 * N_PART, n))
    links -= links.mean(axis=2, keepdims=True)
    primitive = N_PART * n - (links**2).sum(axis=(1, 2)) / (3 * sigma2)
    predicted = np.sqrt(2 * N_PART * (n - 1) / 3)
    assert abs(primitive.mean() - N_PART) < 5 * predicted / samples**0.5
    assert abs(primitive.std() / predicted - 1) < 0.03
    show(f"Primitive beta*V*P, sampled mean, n={n}", primitive.mean())
    show(f"Primitive beta*V*P, sampled std, n={n}", primitive.std())
    show(f"Primitive beta*V*P, predicted std, n={n}", predicted)

# ---------- invariant density, two interacting particles, unequal masses
beta2, n2, mu2, p2 = 0.8, 3, 50.0, 0.1
mass = np.array([1.0, 1.5])[None, :, None]
size = n2 * 2 * 3


def interaction(q, L):
    k, lattice, pair = 2 * np.pi / L, 4.0 / L, 3.0 / L
    gap = q[:, 0] - q[:, 1]
    grad = lattice * k * np.sin(k * q)
    grad[:, 0] += pair * k * np.sin(k * gap)
    grad[:, 1] -= pair * k * np.sin(k * gap)
    energy = lattice * (1 - np.cos(k * q)).sum()
    return energy + pair * (1 - np.cos(k * gap)).sum(), grad


def unpack(z):
    return (z[:size].reshape(n2, 2, 3), z[size:2 * size].reshape(n2, 2, 3),
            z[-2], z[-1])


def energy_with_barostat(z):
    q, p, volume, alpha = unpack(z)
    spring = 0.5 * (n2 / beta2)**2 * (mass * (q - np.roll(q, 1, 0))**2).sum()
    potential = interaction(q, np.cbrt(volume))[0]
    return ((p**2 / (2 * mass)).sum() + spring + potential
            + n2 * p2 * volume + 0.5 * mu2 * alpha**2)


def flow(z, volume_term=1.0):
    q, p, volume, alpha = unpack(z)
    qc, pc = q.mean(0), p.mean(0)
    potential, grad = interaction(q, np.cbrt(volume))
    spring = mass * (n2 / beta2)**2 * (
        2 * q - np.roll(q, 1, 0) - np.roll(q, -1, 0))
    three_v_pi = ((pc**2 / mass[0]).sum()
                  + (((q - qc) * grad).sum() + potential) / n2)
    dalpha = n2 / mu2 * (three_v_pi - 3 * p2 * volume
                         + 3 * volume_term / beta2)
    return np.concatenate([(p / mass + alpha * qc).ravel(),
                           (-spring - grad - alpha * pc).ravel(),
                           [3 * alpha * volume, dalpha]])


def density_change(z, volume_term):
    velocity, total, step = flow(z, volume_term), 0.0, 1e-5
    for i in range(len(z)):
        up, down = z.copy(), z.copy()
        up[i] += step
        down[i] -= step
        total += (flow(up, volume_term)[i]
                  - flow(down, volume_term)[i]) / (2 * step)
        log_slope = -(beta2 / n2) * (energy_with_barostat(up)
                                     - energy_with_barostat(down)) / (2 * step)
        total += velocity[i] * log_slope
    return total


start = np.concatenate([rng.normal(0, 0.5, size), rng.normal(0, 1, size),
                        [40.0, 0.12]])
residual = density_change(start, 1.0)
residual_without = density_change(start, 0.0)
assert abs(residual) < 1e-5
assert abs(residual_without / start[-1] - 3) < 1e-4
show("div(f v)/f with the kT term", residual, "1/t0", 2)
show("div(f v)/(f alpha) without the kT term", residual_without / start[-1])


def conserved(z):
    return energy_with_barostat(z) - n2 / beta2 * np.log(z[-2])


path = solve_ivp(lambda t, z: flow(z), (0, 3), start, method="DOP853",
                 rtol=1e-10, atol=1e-11)
assert path.success
drift = abs(conserved(path.y[:, -1]) - conserved(start))
volume_range = np.ptp(path.y[-2])
assert drift < 1e-5 and volume_range > 1
show("Conserved-energy drift over 3 t0", drift, "e", 2)
show("Volume range on that trajectory", volume_range, "a^3")

# ---------- thermostatted constant-pressure dynamics, many replicas
BEADS, REPLICAS, DT, STEPS, BURN = 4, 800, 0.05, 1500, 300
MU = 9.0 * BEADS * (N_PART + 1) / BETA


def simulate(strength, volume_term):
    beta_n = BETA / BEADS
    omega2 = (BEADS / BETA)**2
    shape = (BEADS, REPLICAS, N_PART, 3)
    q = rng.normal(0, 0.2, shape)
    p = rng.normal(0, np.sqrt(1 / beta_n), shape)
    L = np.full((REPLICAS, 1, 1), np.cbrt((N_PART + 1) / (BETA * P_EXT)))
    alpha = rng.normal(0, np.sqrt(1 / (beta_n * MU)), L.shape)
    keep = np.exp(-DT)
    kick = np.sqrt((1 - keep**2) / beta_n)

    def forces():
        k, amp = 2 * np.pi / L, strength * L0 / L
        grad = amp * k * np.sin(k * q)
        pot = amp * (1 - np.cos(k * q))
        virial = ((q - q.mean(0)) * grad + pot).sum(0)
        virial = virial.sum(axis=(1, 2), keepdims=True) / BEADS
        spring = omega2 * (2 * q - np.roll(q, 1, 0) - np.roll(q, -1, 0))
        return -spring - grad, virial

    def push(t):
        nonlocal p, alpha
        pc, fc = p.mean(0), force.mean(0)
        kinetic = pc**2 * t + pc * fc * t**2 + fc**2 * t**3 / 3
        kinetic = kinetic.sum(axis=(1, 2), keepdims=True)
        alpha = alpha + BEADS / MU * (kinetic + t * (
            virial - 3 * P_EXT * L**3 + 3 * volume_term / BETA))
        p = p + t * force

    def drift_step(t):
        nonlocal q, p, L
        qc, pc, scale = q.mean(0), p.mean(0), np.exp(alpha * t)
        q = q + t * (p - pc) + qc * (scale - 1) + pc * np.sinh(alpha * t) / alpha
        p = p + pc * (1 / scale - 1)
        L = L * scale

    force, virial = forces()
    volume_sum, pressure_sum = np.zeros(REPLICAS), np.zeros(REPLICAS)
    for step in range(STEPS):
        push(DT / 2)
        drift_step(DT / 2)
        p = keep * p + kick * rng.standard_normal(shape)
        alpha = keep * alpha + kick / np.sqrt(MU) * rng.standard_normal(L.shape)
        drift_step(DT / 2)
        force, virial = forces()
        push(DT / 2)
        if step >= BURN:
            volume = L[:, 0, 0]**3
            volume_sum += volume
            pressure_sum += (N_PART / BETA + virial[:, 0, 0] / 3) / volume
    results = []
    for data in (volume_sum, pressure_sum):
        data = data / (STEPS - BURN)
        results += [data.mean(), data.std(ddof=1) / np.sqrt(REPLICAS)]
    return results


def quadrature_volume(n):
    edges = np.arange(1.0, 8.45, 0.1)
    log_w = np.array([3 * N_PART * chain_log_q(s, n) for s in edges])
    log_w += 2 * np.log(edges) - BETA * P_EXT * edges**3
    weight = np.exp(log_w - log_w.max())
    return (weight * edges**3).sum() / weight.sum()


show("External pressure", P_EXT, "e/a^3")
show("Beads in the dynamics", BEADS)
show("Barostat inertia mu", MU, "e t0^2")
show("Time step", DT, "t0")
show("Replicas", REPLICAS)
show("Averaging time per replica", (STEPS - BURN) * DT, "t0")
cases = [("Ideal gas", 0.0, 1.0, (N_PART + 1) / (BETA * P_EXT)),
         ("Ideal gas, no kT term", 0.0, 0.0, N_PART / (BETA * P_EXT)),
         ("Lattice", A0, 1.0, quadrature_volume(BEADS))]
for name, strength, volume_term, expected in cases:
    vol, vol_err, pres, pres_err = simulate(strength, volume_term)
    # allowance: five standard errors plus one percent for the time step
    assert abs(vol - expected) < 5 * vol_err + 0.01 * expected
    show(f"{name}, <V> expected", expected, "a^3", 4)
    print(f"{name}, <V> dynamics: {vol:.2f} +/- {vol_err:.2f} a^3")
    if volume_term:
        assert abs(pres - P_EXT) < 5 * pres_err + 0.01 * P_EXT
        print(f"{name}, <P_cv> dynamics: {pres:.4f} +/- {pres_err:.4f} e/a^3")
show("Lattice, <V> by quadrature, n=1", quadrature_volume(1), "a^3", 4)
show("Lattice, <V> by quadrature, n=32", quadrature_volume(32), "a^3", 4)
print("verified")
```

It prints:

```
Inverse temperature beta: 1 1/e
Number of particles N: 3
Cell edge L0: 4 a
Cell volume at L0: 64 a^3
Lattice amplitude A at L0: 2 e
Ideal-gas pressure N kT/V: 0.046875 e/a^3
Lattice, centroid virial pressure, n=1: 0.0752086 e/a^3
Lattice, centroid virial pressure, n=4: 0.0931099 e/a^3
Lattice, centroid virial pressure, n=8: 0.0944815 e/a^3
Lattice, centroid virial pressure, n=16: 0.0948372 e/a^3
Lattice, centroid virial pressure, n=32: 0.094927 e/a^3
Lattice, n=32, kT dlnQ/dV by differences: 0.094927 e/a^3
Lattice, Bloch diagonalization pressure: 0.094957 e/a^3
n=32, <(q-qc) dU/dq> per direction: 0.23096 e
n=32, <U> per direction: 0.79415 e
n=32 pressure without the (q-qc) term: 0.0841007 e/a^3
Bead-number error ratio, n=16 over n=32: 3.9917
Ideal gas PV/(N kT), Gamma-only trace at L0: 0.98927
Ideal gas PV/(N kT), twist average at L0: 1
Primitive beta*V*P, sampled mean, n=4: 3.0065
Primitive beta*V*P, sampled std, n=4: 2.4609
Primitive beta*V*P, predicted std, n=4: 2.4495
Primitive beta*V*P, sampled mean, n=32: 2.954
Primitive beta*V*P, sampled std, n=32: 7.8335
Primitive beta*V*P, predicted std, n=32: 7.874
div(f v)/f with the kT term: 5.6e-09 1/t0
div(f v)/(f alpha) without the kT term: 3
Conserved-energy drift over 3 t0: 1.2e-08 e
Volume range on that trajectory: 15.577 a^3
External pressure: 0.1 e/a^3
Beads in the dynamics: 4
Barostat inertia mu: 144 e t0^2
Time step: 0.05 t0
Replicas: 800
Averaging time per replica: 60 t0
Ideal gas, <V> expected: 40 a^3
Ideal gas, <V> dynamics: 39.99 +/- 0.15 a^3
Ideal gas, <P_cv> dynamics: 0.0999 +/- 0.0006 e/a^3
Ideal gas, no kT term, <V> expected: 30 a^3
Ideal gas, no kT term, <V> dynamics: 30.14 +/- 0.14 a^3
Lattice, <V> expected: 69.84 a^3
Lattice, <V> dynamics: 69.72 +/- 0.13 a^3
Lattice, <P_cv> dynamics: 0.1001 +/- 0.0003 e/a^3
Lattice, <V> by quadrature, n=1: 57.96 a^3
Lattice, <V> by quadrature, n=32: 70.88 a^3
verified
```
